**Grain-boundary groove: half-angle from the ratio of etch rates**

A grain boundary that etches at rate $v_b$ between grains that etch isotropically at $v_g<v_b$ forms a V-groove with $\sin\theta=v_g/v_b$, where $\theta$ is the angle between wall and boundary. The program solves the first-arrival equation on a grid and asserts that the angle at two times, the full profile and the half-width agree with the derived formulas. It also asserts the arrival-time formula against a direct search over paths, the separate wall angles of unequal grains, and the absence of a groove when the boundary is slower. A time-stepped surface equation tests that a flat start and two different initial notches lead to the same angle. For $v_g=50$ nm/min and $v_b=125$ nm/min the output shows a half-angle of 23.58° and, after 2 min, a groove 150 nm deep and 131 nm wide. With a capillary length of about 5 nm the mature angle is unchanged, while the upper edge is rounded and a young groove is blunter. The program also estimates etchant depletion, which is about 0.04 percent in the groove and about 6 percent in the liquid layer above a flat surface.

## Numerical verification

```python
# Result under test: a grain boundary etched at rate v_b between grains etched
# isotropically at v_g < v_b forms a groove with sin(theta) = v_g / v_b.
# theta: angle between groove wall and boundary; x: distance from boundary;
# y: depth below the initial surface. Lengths in nm, times in min.
# The groove grows with time, while its wall angle stays constant.
import math
import numpy as np
from scipy.constants import R as gas_constant

grain_rate = 50.0
boundary_rate = 125.0
etch_time = 2.0
film_thickness = 500.0
grain_size = 500.0
ratio = grain_rate / boundary_rate
theta = math.asin(ratio)
theta_deg = math.degrees(theta)
recess = grain_rate * etch_time
root_depth = boundary_rate * etch_time
groove_depth = root_depth - recess
half_width = recess * math.sqrt((1 - ratio) / (1 + ratio))


def arrival_times(left_rate, right_rate, fast_rate, half_span=100, depth=260):
    """First arrival on a 1 nm grid, from the local eikonal equation."""
    columns = 2 * half_span + 1
    slow = [1 / left_rate] * half_span + [1 / fast_rate]
    slow += [1 / right_rate] * half_span
    times = [[0.0] * columns]
    times += [[math.inf] * columns for _ in range(depth)]
    for _ in range(2):
        for rows in (range(1, depth + 1), range(depth, 0, -1)):
            for cols in (range(columns), range(columns - 1, -1, -1)):
                for j in rows:
                    row = times[j]
                    above = times[j - 1]
                    below = times[j + 1] if j < depth else None
                    for i in cols:
                        a = row[i - 1] if i > 0 else math.inf
                        if i < columns - 1 and row[i + 1] < a:
                            a = row[i + 1]
                        b = above[i]
                        if below is not None and below[i] < b:
                            b = below[i]
                        f = slow[i]
                        if abs(a - b) >= f:
                            new = min(a, b) + f
                        else:
                            new = (a + b + math.sqrt(2*f*f - (a-b)**2)) / 2
                        if new < row[i]:
                            row[i] = new
    return np.arange(-half_span, half_span + 1), np.array(times)


def front_depth(times, moment):
    y = np.arange(times.shape[0])
    return np.array([np.interp(moment, times[:, i], y)
                     for i in range(times.shape[1])])


def wall_angle(x, depth, low, high):
    """Angle to the boundary, and root intercept, of a fitted wall."""
    chosen = (np.abs(x) >= low) & (np.abs(x) <= high)
    slope, intercept = np.polyfit(np.abs(x[chosen]), depth[chosen], 1)
    return math.degrees(math.atan(1 / abs(slope))), slope, intercept


# Equal grains: angle at two times, complete profile, and opening width.
x_grid, times_equal = arrival_times(grain_rate, grain_rate, boundary_rate)
depth_half = front_depth(times_equal, etch_time / 2)
depth_full = front_depth(times_equal, etch_time)
angle_half, _, _ = wall_angle(x_grid, depth_half, 3, 20)
angle_full, slope_full, intercept_full = wall_angle(x_grid, depth_full, 3, 40)
assert abs(angle_half - theta_deg) < 0.3
assert abs(angle_full - theta_deg) < 0.3
predicted = np.maximum(recess, root_depth - np.abs(x_grid) / math.tan(theta))
profile_error = np.max(np.abs(depth_full - predicted))
assert profile_error < 3.0  # one grid cell times the wall slope, rounded up
measured_half_width = (recess - intercept_full) / slope_full
assert abs(measured_half_width - half_width) < 1.0

# Brute-force search over the depth at which the path leaves the boundary.
generator = np.random.default_rng(4)
arrival_error = 0.0
for _ in range(200):
    x = generator.uniform(1, 150)
    y = generator.uniform(1, 250)
    s = np.linspace(0, y, 20001)
    via_boundary = s / boundary_rate + np.hypot(x, y - s) / grain_rate
    searched = min(y / grain_rate, via_boundary.min())
    formula = min(y / grain_rate,
                  y / boundary_rate + x * math.cos(theta) / grain_rate)
    arrival_error = max(arrival_error, abs(searched - formula))
assert arrival_error < 2e-6  # finite spacing of the search points

# Unequal grains: each wall should follow its own rate ratio.
slow_grain, fast_grain = 0.8 * grain_rate, 1.2 * grain_rate
_, times_unequal = arrival_times(slow_grain, fast_grain, boundary_rate)
depth_unequal = front_depth(times_unequal, etch_time)
on_left = x_grid < 0
on_right = x_grid > 0
slow_angle, _, _ = wall_angle(x_grid[on_left], depth_unequal[on_left], 3, 40)
fast_angle, _, _ = wall_angle(x_grid[on_right], depth_unequal[on_right], 3, 40)
slow_formula = math.degrees(math.asin(slow_grain / boundary_rate))
fast_formula = math.degrees(math.asin(fast_grain / boundary_rate))
assert abs(slow_angle - slow_formula) < 0.3
assert abs(fast_angle - fast_formula) < 0.3

# A boundary slower than the grains leaves a small ridge and no groove.
_, times_slow = arrival_times(grain_rate, grain_rate, 0.8 * grain_rate)
depth_slow = front_depth(times_slow, etch_time)
assert np.max(np.abs(depth_slow[x_grid != 0] - recess)) < 1e-6
ridge_height = recess - depth_slow[x_grid == 0][0]
assert 0 < ridge_height < 2

# Surface equation on one side of the boundary, with optional capillarity.
step = 0.5
x_side = np.arange(0, 200 + step / 2, step)


def evolve(initial_depth, duration, capillary=0.0):
    h = initial_depth.copy()
    start = h[0]
    speed_sum = grain_rate / step + 2 * grain_rate * capillary / step**2
    count = math.ceil(duration * speed_sum / 0.5)
    dt = duration / count
    for n in range(count):
        left = (h[:-2] - h[1:-1]) / step
        right = (h[2:] - h[1:-1]) / step
        upwind = np.maximum(0, np.maximum(left, right))
        central = (right - left) / 2
        rate = grain_rate * np.sqrt(1 + upwind**2)
        rate += (grain_rate * capillary * (left + right) / step
                 / (1 + central**2))
        h[1:-1] += dt * rate
        h[-1] = h[-2]
        h[0] = start + boundary_rate * (n + 1) * dt
    return h


flat = np.zeros_like(x_side)
notch_depth = 30.0
notch_angles = (10.0, 60.0)
final_notch_angles = []
for notch_angle in notch_angles:
    notch = np.maximum(
        0, notch_depth - x_side / math.tan(math.radians(notch_angle)))
    evolved = evolve(notch, etch_time)
    final_notch_angles.append(wall_angle(x_side, evolved, 2, 30)[0])
flat_angle = wall_angle(x_side, evolve(flat, etch_time), 2, 30)[0]
assert abs(flat_angle - theta_deg) < 0.5
assert all(abs(a - theta_deg) < 0.5 for a in final_notch_angles)

# Capillarity: rough copper surface energy, whole energy acting on the rate.
surface_energy = 1.8       # J/m2
molar_mass = 63.55e-3      # kg/mol
mass_density = 8960.0      # kg/m3
temperature = 298.0        # K
molar_volume = molar_mass / mass_density
capillary_length = (surface_energy * molar_volume
                    / (gas_constant * temperature) * 1e9)
capillary_front = evolve(flat, etch_time, capillary_length)
capillary_angle = wall_angle(x_side, capillary_front, 2, 30)[0]
edge_extra = np.interp(half_width, x_side, capillary_front) - recess
young_time = 0.1
young_front = evolve(flat, young_time, capillary_length)
young_angle = wall_angle(x_side, young_front, 0, 1)[0]
assert abs(capillary_angle - theta_deg) < 0.5
assert edge_extra > 0
assert young_angle > theta_deg + 5

# Etchant supply: one oxidant molecule per dissolved copper atom.
diffusivity = 1e-9         # m2/s
concentration = 100.0      # mol/m3
liquid_layer = 50e-6       # m
wall_flux = grain_rate * 1e-9 / 60 / molar_volume
gradient = wall_flux / (diffusivity * math.sin(theta))
groove_drop = gradient * groove_depth * 1e-9
layer_drop = wall_flux * liquid_layer / diffusivity
supplied = diffusivity * gradient * 2 * half_width * 1e-9
consumed = wall_flux * 2 * math.hypot(groove_depth, half_width) * 1e-9
assert abs(supplied / consumed - 1) < 1e-10

boundary_width = 1.0
cut_time = film_thickness / boundary_rate
grain_left = film_thickness - grain_rate * cut_time
cut_opening = 2 * half_width * cut_time / etch_time
assert cut_opening < grain_size

print(f"grain etch rate: {grain_rate:.0f} nm/min")
print(f"boundary etch rate: {boundary_rate:.0f} nm/min")
print(f"etch time: {etch_time:.1f} min")
print(f"film thickness: {film_thickness:.0f} nm")
print(f"grain size: {grain_size:.0f} nm")
print(f"grain-to-boundary rate ratio: {ratio:.3f}")
print(f"half-angle from formula: {theta_deg:.2f} deg")
print(f"full opening angle: {2 * theta_deg:.2f} deg")
print(f"grain recess: {recess:.1f} nm")
print(f"root depth below initial surface: {root_depth:.1f} nm")
print(f"groove depth below grain surface: {groove_depth:.1f} nm")
print(f"groove half-width: {half_width:.2f} nm")
print(f"groove full width: {2 * half_width:.2f} nm")
print(f"arrival-solver half-angle at half time: {angle_half:.2f} deg")
print(f"arrival-solver half-angle at full time: {angle_full:.2f} deg")
print(f"arrival-solver half-width: {measured_half_width:.2f} nm")
print(f"largest profile difference: {profile_error:.2f} nm")
print(f"largest path-search difference: {arrival_error:.1e} min")
print(f"surface-equation half-angle, flat start: {flat_angle:.2f} deg")
print(f"initial notch depth: {notch_depth:.0f} nm")
for before, after in zip(notch_angles, final_notch_angles):
    print(f"notch half-angle {before:.0f} deg becomes: {after:.2f} deg")
print(f"slow and fast grain rates: {slow_grain:.0f}, {fast_grain:.0f} nm/min")
print(f"slow-grain wall, formula: {slow_formula:.2f} deg")
print(f"slow-grain wall, solver: {slow_angle:.2f} deg")
print(f"fast-grain wall, formula: {fast_formula:.2f} deg")
print(f"fast-grain wall, solver: {fast_angle:.2f} deg")
print(f"slow-boundary test rate: {0.8 * grain_rate:.0f} nm/min")
print(f"ridge height in slow-boundary test: {ridge_height:.2f} nm")
print(f"surface energy, rough: {surface_energy:.1f} J/m2")
print(f"molar volume: {molar_volume * 1e6:.2f} cm3/mol")
print(f"temperature: {temperature:.0f} K")
print(f"capillary length: {capillary_length:.2f} nm")
print(f"half-angle with capillarity: {capillary_angle:.2f} deg")
print(f"extra depth at ideal upper edge: {edge_extra:.2f} nm")
print(f"young-groove time: {young_time:.1f} min")
print(f"young-groove root half-angle: {young_angle:.1f} deg")
print(f"boundary width, rough: {boundary_width:.1f} nm")
print(f"boundary/groove width: {50 * boundary_width / half_width:.2f} percent")
print(f"etchant diffusivity, rough: {diffusivity * 1e4:.1e} cm2/s")
print(f"etchant concentration: {concentration / 1000:.2f} mol/L")
print(f"liquid diffusion layer: {liquid_layer * 1e6:.0f} um")
print(f"etchant flux at wall: {wall_flux:.2e} mol/(m2 s)")
print(f"depletion in groove: {100 * groove_drop / concentration:.3f} percent")
print(f"depletion in layer: {100 * layer_drop / concentration:.2f} percent")
print(f"time to cut film at boundary: {cut_time:.2f} min")
print(f"grain thickness left then: {grain_left:.0f} nm")
print(f"groove opening then: {cut_opening:.1f} nm")
print("no test failed")
```

It prints:

```
grain etch rate: 50 nm/min
boundary etch rate: 125 nm/min
etch time: 2.0 min
film thickness: 500 nm
grain size: 500 nm
grain-to-boundary rate ratio: 0.400
half-angle from formula: 23.58 deg
full opening angle: 47.16 deg
grain recess: 100.0 nm
root depth below initial surface: 250.0 nm
groove depth below grain surface: 150.0 nm
groove half-width: 65.47 nm
groove full width: 130.93 nm
arrival-solver half-angle at half time: 23.58 deg
arrival-solver half-angle at full time: 23.58 deg
arrival-solver half-width: 65.47 nm
largest profile difference: 0.21 nm
largest path-search difference: 3.7e-08 min
surface-equation half-angle, flat start: 23.58 deg
initial notch depth: 30 nm
notch half-angle 10 deg becomes: 23.58 deg
notch half-angle 60 deg becomes: 23.58 deg
slow and fast grain rates: 40, 60 nm/min
slow-grain wall, formula: 18.66 deg
slow-grain wall, solver: 18.66 deg
fast-grain wall, formula: 28.69 deg
fast-grain wall, solver: 28.69 deg
slow-boundary test rate: 40 nm/min
ridge height in slow-boundary test: 0.75 nm
surface energy, rough: 1.8 J/m2
molar volume: 7.09 cm3/mol
temperature: 298 K
capillary length: 5.15 nm
half-angle with capillarity: 23.58 deg
extra depth at ideal upper edge: 9.42 nm
young-groove time: 0.1 min
young-groove root half-angle: 31.8 deg
boundary width, rough: 1.0 nm
boundary/groove width: 0.76 percent
etchant diffusivity, rough: 1.0e-05 cm2/s
etchant concentration: 0.10 mol/L
liquid diffusion layer: 50 um
etchant flux at wall: 1.17e-04 mol/(m2 s)
depletion in groove: 0.044 percent
depletion in layer: 5.87 percent
time to cut film at boundary: 4.00 min
grain thickness left then: 300 nm
groove opening then: 261.9 nm
no test failed
```
